\section*{Debye Relaxation of an Interface Trap Seen Through the Gate Oxide}

\section{A trap that appears four times too fast}

In a model silicon-carbide capacitor with a 50 nm oxide, an interface trap has a relaxation time of 15.22 $\mu$s at fixed surface potential. Its own loss should therefore peak at $1/(2\pi\times 15.22\,\mu\mathrm{s})$, or about 10.5 kHz. The loss seen at the gate peaks at 43.1 kHz, yet it has the shape of a single relaxation, with nothing in the curve to show that the frequency is not the trap's own. Both the unchanged shape and the factor of 4.12 follow from charge balance.

\subsection{The model and its conventions}

The semiconductor is n-type and biased in depletion. Its surface potential $\psi$, measured from the neutral bulk, is negative. The elementary charge is $q>0$, and $v_t=kT/q$ is the thermal voltage. Charges and capacitances are per unit area. Small signals vary as $e^{i\omega t}$, and the gate capacitance is written $C=C'-iC''$. The admittance is then $i\omega C=\omega C''+i\omega C'$, so a positive $C''$ is a loss, equal to the conductance divided by $\omega$.

All traps have the same energy and capture coefficient $c$, and see the same surface potential. They exchange electrons with the conduction band alone. The band electrons are nondegenerate and follow $\psi$ without delay. The oxide does not leak, there is no series resistance, and the gate voltage is imposed by the source. This last condition enters the result directly.

\subsection{Response of the trap at given surface potential}

Let $f$ be the fraction of traps that are filled and $n_s$ the electron density at the surface. Capture needs an electron and an empty trap; emission needs a filled trap:
\begin{equation}
\frac{df}{dt}=c\left[n_s(1-f)-n_1 f\right]. \label{kin}
\end{equation}
The constant $n_1$ is the surface density at which the trap is half full. Setting the rate to zero gives the equilibrium occupancy
\begin{equation}
f_0=\frac{n_s}{n_s+n_1}. \label{f0}
\end{equation}
Now let $\psi$ change by a small $\delta\psi$. Since $n_s\propto e^{\psi/v_t}$, the density changes by $\delta n_s=n_s\,\delta\psi/v_t$. Insert $f_0+\delta f$ and $n_s+\delta n_s$ into \eqref{kin}. The zeroth-order terms cancel, and the product $\delta n_s\,\delta f$ is of second order and is dropped:
\begin{equation}
\frac{d\,\delta f}{dt}=c\,n_s(1-f_0)\frac{\delta\psi}{v_t}-c(n_s+n_1)\,\delta f .
\end{equation}
The coefficient of $\delta f$ defines the trap time at fixed surface potential,
\begin{equation}
\frac1\tau=c(n_s+n_1). \label{tau}
\end{equation}
By \eqref{f0}, $c\,n_s=f_0/\tau$, so the linear equation becomes
\begin{equation}
\frac{d\,\delta f}{dt}=-\frac1\tau\left[\delta f-f_0(1-f_0)\frac{\delta\psi}{v_t}\right]. \label{lin}
\end{equation}
For a harmonic signal the left side is $i\omega\,\delta f$. Multiplying by $\tau$ and collecting $\delta f$ gives $(1+i\omega\tau)\,\delta f=f_0(1-f_0)\,\delta\psi/v_t$. With $N_t$ traps per area, the stored electron charge has the magnitude
\begin{equation}
qN_t\,\delta f=\frac{C_{it}}{1+i\omega\tau}\,\delta\psi,\qquad
C_{it}=\frac{qN_t f_0(1-f_0)}{v_t}. \label{cit}
\end{equation}
At fixed surface potential the trap is thus a Debye element: a capacitance $C_{it}$ in series with a resistance $R=\tau/C_{it}$.

\subsection{Response of the semiconductor}

The semiconductor charge $Q_s$ comes from ionized donors of density $N_D$ and the band electrons. With $x$ pointing into the semiconductor, Poisson's equation is
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{qN_D}{\varepsilon_s}\left(e^{\psi/v_t}-1\right).
\end{equation}
Multiply by $2\,d\psi/dx$ and integrate from the bulk, where $\psi$ and its slope vanish, to the surface:
\begin{equation}
\left(\frac{d\psi}{dx}\right)^2=\frac{2qN_Dv_t}{\varepsilon_s}\left(e^{u}-1-u\right),\qquad u=\frac{\psi}{v_t}.
\end{equation}
In depletion $\psi$ rises towards zero with depth, so the slope at the surface is positive. The field there is $-d\psi/dx$, and Gauss's law gives $Q_s=\varepsilon_s\,d\psi/dx$, or
\begin{equation}
Q_s=\sqrt{2q\varepsilon_sN_Dv_t\left(e^{u}-1-u\right)}. \label{qs}
\end{equation}
Differentiating $Q_s^2$ gives $2Q_s\,dQ_s/d\psi=2q\varepsilon_sN_D(e^u-1)$. The semiconductor capacitance is therefore
\begin{equation}
C_s=-\frac{dQ_s}{d\psi}=\frac{q\varepsilon_sN_D(1-e^{u})}{Q_s}>0. \label{cs}
\end{equation}
The trap charge lies in the interface plane, outside the region of integration. It changes the value of $\psi$ but not the function $Q_s(\psi)$. This is why $C_s$ and the trap response add in parallel.

\subsection{Charge balance and the gate response}

Let $V$ be the applied gate voltage less the work-function difference between gate and semiconductor, which is constant at a given temperature. The gate charge is $Q_g=C_{ox}(V-\psi)$. Traps that are negative when filled carry $-qN_tf$; traps that are neutral when filled differ by a constant, which drops out of small signals. Neutrality requires
\begin{equation}
C_{ox}(V-\psi)+Q_s(\psi)-qN_tf=0. \label{bal}
\end{equation}
Its small-signal form, using \eqref{cit} and \eqref{cs}, is
\begin{equation}
C_{ox}(\delta V-\delta\psi)=X\,\delta\psi,\qquad X=C_s+\frac{C_{it}}{1+i\omega\tau}. \label{ss}
\end{equation}
Hence $\delta\psi=C_{ox}\,\delta V/(C_{ox}+X)$. The gate capacitance is the gate charge $X\,\delta\psi$ divided by $\delta V$:
\begin{equation}
C=\frac{C_{ox}X}{C_{ox}+X}. \label{series}
\end{equation}
Write $C_0=C_{ox}+C_s$, insert $X$, and multiply numerator and denominator by $1+i\omega\tau$:
\begin{equation}
C=\frac{C_{ox}\left(C_s+C_{it}+i\omega\tau C_s\right)}{C_0+C_{it}+i\omega\tau C_0}. \label{frac}
\end{equation}
The denominator is linear in $\omega$, so there is one pole. Taking out the factor $C_0+C_{it}$ leaves $1+i\omega\tau'$, with $\tau'=\tau C_0/(C_0+C_{it})$. Inverting this,
\begin{equation}
\boxed{\frac1{\tau'}=\frac1\tau\left(1+\frac{C_{it}}{C_{ox}+C_s}\right)} \label{main}
\end{equation}

To put the numerator in the same form, define the limits of \eqref{frac} at low and high frequency,
\begin{equation}
C_{lf}=\frac{C_{ox}(C_s+C_{it})}{C_0+C_{it}},\qquad C_{hf}=\frac{C_{ox}C_s}{C_0}. \label{lims}
\end{equation}
After division by $C_0+C_{it}$, the first part of the numerator is $C_{lf}$. The second is $i\omega\tau C_{ox}C_s/(C_0+C_{it})$, which equals $i\omega\tau'C_{hf}$ because $\tau/(C_0+C_{it})=\tau'/C_0$. Therefore
\begin{equation}
C=\frac{C_{lf}+i\omega\tau'C_{hf}}{1+i\omega\tau'}
=C_{hf}+\frac{\Delta}{1+i\omega\tau'},\qquad \Delta=C_{lf}-C_{hf}. \label{debye}
\end{equation}
This is a Debye relaxation. No approximation in frequency was made; the restrictions are those of the model and of linear response. The strength follows from \eqref{lims} over a common denominator:
\begin{align}
\Delta&=C_{ox}\frac{(C_s+C_{it})C_0-C_s(C_0+C_{it})}{C_0(C_0+C_{it})}\nonumber\\
&=\frac{C_{ox}C_{it}(C_0-C_s)}{C_0(C_0+C_{it})}
=\frac{C_{ox}^2C_{it}}{C_0(C_0+C_{it})}. \label{delta}
\end{align}

The loss is $C''=\Delta\,\omega\tau'/(1+\omega^2\tau'^2)$. It is largest at $\omega\tau'=1$, where it equals $\Delta/2$. Half that height requires $y^2-4y+1=0$ for $y=\omega\tau'$, so $y=2\pm\sqrt3$. The full width at half height is $2\log_{10}(2+\sqrt3)=1.14$ decades, whatever the capacitances. The width of the peak therefore cannot reveal that the oxide has shifted it.

\subsection{Why the relaxation is faster}

Suppose the traps hold a small excess $\delta f$ while the gate voltage is constant. With $\delta V=0$, \eqref{bal} gives $C_0\,\delta\psi=-qN_t\,\delta f$. The extra negative charge lowers the surface potential. This lowers the electron density at the surface and so reduces capture, and the excess leaves sooner. Inserting this $\delta\psi$ in \eqref{lin}, and using the definition of $C_{it}$, gives
\begin{equation}
\frac{d\,\delta f}{dt}=-\frac1\tau\left(1+\frac{C_{it}}{C_0}\right)\delta f .
\end{equation}
The 1 is the decay at fixed potential, and the second term is the feedback.

The feedback depends on what is held fixed. If the gate is disconnected, its charge is constant, and the semiconductor alone must compensate the trap charge: $C_s\,\delta\psi=-qN_t\,\delta f$. The factor becomes $1+C_{it}/C_s$, which is larger because the potential moves further.

The circuit gives the same picture. With the gate voltage fixed, $C_{ox}$ and $C_s$ both connect the surface to points of constant potential, so they act in parallel. The trap capacitance discharges into them through $R$:
\begin{equation}
\tau'=R\,\frac{C_{it}C_0}{C_{it}+C_0},\qquad R=\frac{\tau}{C_{it}}. \label{rc}
\end{equation}
For $C_{it}\ll C_0$ this is $RC_{it}=\tau$, and the gate sees the trap's own rate. The same holds for a very thin oxide, where $C_{ox}\to\infty$ and the gate fixes the surface potential. For $C_{it}\gg C_0$ the time tends to $RC_0$: the traps then act as a resistor that charges the oxide and depletion capacitances.

\subsection{Numbers for a silicon-carbide capacitor}

The parameters are rough values for 4H silicon carbide with silicon dioxide at 300 K: $N_D=10^{16}$ cm$^{-3}$, relative permittivities 9.7 and 3.9, and an oxide of 50 nm. The model trap has $N_t=3\times10^{11}$ cm$^{-2}$, lies 0.35 eV below the conduction band, and has a capture cross-section of $10^{-16}$ cm$^2$. The bias is set so that $\psi=-0.17$ V.

The capture coefficient is the cross-section times the mean thermal speed, taken for an isotropic electron with the density-of-states mass: $10^{-16}\times1.723\times10^{7}=1.723\times10^{-9}$ cm$^3$/s. With $n_s=1.394\times10^{13}$ and $n_1=2.419\times10^{13}$ cm$^{-3}$, \eqref{f0} and \eqref{tau} give
\begin{equation}
f_0=\frac{1.394}{3.813}=0.366,\qquad
\tau=\frac{1}{1.723\times10^{-9}\times3.813\times10^{13}}\,\mathrm{s}=15.2\ \mu\mathrm{s}.
\end{equation}
The capacitances are $C_{ox}=69.06$, $C_s=68.98$ and $C_{it}=431.2$ nF/cm$^2$. Thus
\begin{equation}
\frac{\tau}{\tau'}=1+\frac{431.2}{69.06+68.98}=4.12,\qquad \tau'=\frac{15.22}{4.12}\ \mu\mathrm{s}=3.69\ \mu\mathrm{s}.
\end{equation}
Of the 4.12 units of rate, 3.12 come from the feedback. The loss peak lies at $1/(2\pi\tau')=43.1$ kHz.

The gate capacitance falls from $C_{lf}=60.68$ to $C_{hf}=34.51$ nF/cm$^2$, so the loss peak is 13.09 nF/cm$^2$ high. The trap branch by itself would have a peak of $C_{it}/2=215.6$ nF/cm$^2$. By \eqref{delta} the ratio of heights is $(C_{ox}/C_0)^2$ divided by the rate factor, or $0.500^2/4.12=0.061$. The oxide thus weakens the signal much more than it shifts it.

The linear formulas were tested against the nonlinear equations \eqref{kin} and \eqref{bal}, integrated in time. An occupancy excess of $10^{-5}$ decayed 4.1234 times faster than $1/\tau$ at fixed gate voltage, where \eqref{main} gives 4.1236. At fixed gate charge the factor was 7.2505, against 7.2508 from $1+C_{it}/C_s$. With a sinusoidal gate voltage of 0.5 mV, at five frequencies from $\omega\tau'=0.1$ to 10, the response departed from \eqref{debye} by at most $3\times10^{-6}$ of $\Delta$.

An oxide of 10 nm has five times the capacitance, 345.3 nF/cm$^2$. With the surface potential held at $-0.17$ V, which needs a different gate voltage, the factor is $1+431.2/(345.3+69.0)=2.04$.

\subsection{Recovering the trap's own rate}

If the raw peak is read as $1/\tau$, \eqref{tau} returns a capture coefficient too large by the factor in \eqref{main}. In the example the cross-section would come out as $4.1\times10^{-16}$ instead of $10^{-16}$ cm$^2$. The cure is to solve \eqref{series} for $X$. From $C(C_{ox}+X)=C_{ox}X$,
\begin{equation}
X=\frac{C_{ox}C}{C_{ox}-C}=C_s+\frac{C_{it}}{1+i\omega\tau}. \label{corr}
\end{equation}
The loss part of $X$ peaks at $\omega\tau=1$ with height $C_{it}/2$.

The correction amplifies errors. With $C_{ox}$ held fixed,
\begin{equation}
\frac{dX}{dC}=\frac{C_{ox}(C_{ox}-C)+C_{ox}C}{(C_{ox}-C)^2}=\left(\frac{C_{ox}}{C_{ox}-C}\right)^2 .
\end{equation}
At the low-frequency end this is $(69.06/8.38)^2\approx68$. An error of 1\% in $C$, or 0.61 nF/cm$^2$, becomes about 41 nF/cm$^2$ in $X$, which is 8\% of its value of 500 nF/cm$^2$.

\subsection{Where the single relaxation fails}

\paragraph{Two levels.} Let two kinds of trap have capacitances $C_1,C_2$ and times $\tau_1,\tau_2$. Both charges move the same surface potential. For a decay $e^{-\lambda t}$ at fixed gate voltage, $i\omega$ is replaced by $-\lambda$, and a free decay requires the denominator of \eqref{series} to vanish:
\begin{equation}
C_0+\frac{C_1}{1-\lambda\tau_1}+\frac{C_2}{1-\lambda\tau_2}=0. \label{two}
\end{equation}
Take $C_1=C_2=C_{it}/2$ and bare rates 1 and 3 in units of $1/\tau$. With $a=C_1/C_0=215.6/138.04=1.562$, multiplying \eqref{two} by $(1-\lambda)(3-\lambda)/C_0$ gives
\begin{equation}
\lambda^2-4(1+a)\lambda+3(1+2a)=0 .
\end{equation}
The roots are 1.398 and 8.849. Applying \eqref{main} to each level separately would give 2.562 and 7.685. The reason lies in the charges $q_j$ of the two modes. Equation \eqref{lin} for the first level reads $\dot q_1=-[q_1+a(q_1+q_2)]$, so $q_2/q_1=(\lambda-1-a)/a$. In the slow mode this ratio is $-0.75$: one level fills while the other empties, the net charge is small, and so is the feedback. In the fast mode it is $+4.0$, and the charges act together.

\paragraph{A continuum of levels.} Let there be $D$ further traps per area and energy, uniform in energy and with the same $c$. By \eqref{f0} and \eqref{tau}, a level with occupancy $f$ has the time $f\tau_c$, where $\tau_c=1/(c\,n_s)$. Levels in an energy interval $dE$ contribute $q^2D\,f(1-f)\,dE/kT$ to the capacitance, and $f(1-f)\,dE/kT=|df|$. Their sum is
\begin{equation}
q^2D\int_0^1\frac{df}{1+i\omega\tau_cf}=q^2D\,\frac{\ln(1+i\omega\tau_c)}{i\omega\tau_c},
\end{equation}
which is added to $X$. It is not a Debye form. Take $D=3\times10^{11}$ cm$^{-2}$eV$^{-1}$ and hold the surface potential at $-0.17$ V. The gate peak then moves from 43.2 to 46.8 kHz, its height changes from 13.09 to 12.98 nF/cm$^2$, and its width grows from 1.15 to 1.19 decades. (Frequencies and widths are read from a grid with steps of 0.005 decade.) The static charge of the added traps means that this surface potential needs a different gate voltage. At the original gate voltage $\psi$ would differ, and with it $\tau$, $C_{it}$ and $C_s$; that further shift is not included.

\paragraph{Uneven surface potential.} Fixed charges in the oxide make $\psi$ vary along the interface. Treat the area as independent patches in parallel, with a Gaussian spread of 40 mV rms about the same mean of $-0.17$ V, cut off at 120 mV on either side. Each patch obeys \eqref{debye} with its own $\tau'$, but the sum does not. The peak falls from 13.09 to 9.54 nF/cm$^2$, a loss of 27\%, and widens to 1.40 decades. The frequency of the summed peak stays at 43.2 kHz within the grid, although by \eqref{main} patches 40 mV below and above the mean peak near 18 and 85 kHz. That these shifts balance is particular to this bias: about a mean of $-0.20$ V, the same spread moves the peak from 22 to 27 kHz. It is also particular to the Gaussian shape in $\psi$. A strong level pins the surface potential, so a Gaussian spread of fixed charge gives a spread of $\psi$ that is not Gaussian. With about $10^{11}$ charges per cm$^2$ rms, chosen to give the same mean of $-0.17$ V and the same 40 mV rms, the peak moves up by about 8\%, falls by about 21\% and widens to about 1.31 decades.

\subsection{The model beside a real capacitor}

Real silicon-carbide interfaces have traps spread over energy, and the single sharp level is the assumption they break most plainly. In this example the two estimates above change the peak in different ways. The continuum, at fixed surface potential, raises the frequency by 8--9\% but changes the height by 1\% and the width by 3--4\%. The potential spread lowers the peak by 21--27\% and widens it by 15--22\%; it leaves the frequency in place if it is Gaussian in $\psi$, but raises it by about 8\% if it is Gaussian in charge. Both estimates suppose that one level still dominates; if the continuum dominates, \eqref{main} does not apply. Traps inside the oxide also break the assumption. For a rough barrier of 2.7 eV and a tunnelling mass of 0.42 electron masses, each further 0.21 nm of depth slows capture tenfold, so a small spread in depth gives a wide spread of times.

The anisotropic mass matters for the absolute rates. Computed with the mass along the crystal axis instead of the density-of-states mass, the thermal speed is 9\% higher, and at fixed cross-section $1/\tau$ and $1/\tau'$ both rise by that amount. Their ratio is unchanged.

Two other effects change the loss at the peak frequency by about a percent or less: a signal of 35 mV amplitude lowers it by 1.2\%, and a series resistance of $2\times10^{-3}$ $\Omega$cm$^2$ changes it by about 0.01\%. For a rough donor depth of 0.10 eV, 95\% of the bulk donors are ionized, where the model assumes all; at the same surface potential this lowers the peak frequency by about 3\%. Holes and tunnelling through the whole oxide are negligible. The fields, 0.007 MV/cm in the oxide (0.15 MV/cm if the traps are neutral when filled) and 0.023 MV/cm in the semiconductor, are far below breakdown, roughly 10 and 2--3 MV/cm. They are also far below the oxide fields of a transistor in its on-state.

Temperature has a large effect. At 450 K, with $V$, trap depth and cross-section unchanged, the surface potential becomes $-0.105$ V, the factor falls to 1.93, and the gate peak moves to about 3.1 MHz. Here $V$ is the voltage of \eqref{bal}, with the work-function difference already removed, and this is what the numerical output means by the same gate voltage. The applied voltage is not the same. The bulk Fermi level lies $v_t\ln(N_c/N_D)$ below the conduction band, in volts, where the density of states $N_c$ is $1.834\times10^{19}$ cm$^{-3}$ at 300 K and grows as $T^{3/2}$. This depth increases from 0.19 to 0.31 V. If the gate work function and the electron affinity do not change, the applied voltage must be about 0.12 V lower at 450 K to keep $V$ constant. At constant applied voltage $V$ would instead rise by 0.12 V, and the surface potential, factor and frequency would differ from the values given. A correction factor found at one temperature or bias therefore cannot be carried over to another.

\section*{Calculated quantities}
\begin{verbatim}
Inputs: 300 K, oxide 50 nm, rough 4H-SiC values
donor density: 1e+16 cm^-3
trap density: 3e+11 cm^-2
trap depth below conduction band: 0.35 eV
capture cross-section: 1e-16 cm^2
relative permittivity, semiconductor: 9.7
relative permittivity, oxide: 3.9
surface potential: -0.17 V
thermal voltage: 25.85 mV
band density of states Nc: 1.834e+19 cm^-3
mean thermal speed: 1.723e+07 cm/s
surface electron density ns: 1.394e+13 cm^-3
emission density n1: 2.419e+13 cm^-3
trap occupancy: 0.3655
gate voltage less work-function difference: -0.204 V
Cox: 69.06 nF/cm2
Cs: 68.98 nF/cm2
Cit: 431.2 nF/cm2
tau at fixed surface potential: 15.22 us
tau seen at gate: 3.692 us
rate factor, formula: 4.1236
rate factor, simulated, fixed gate voltage: 4.1234
rate factor, simulated, fixed potential: 1
rate factor, formula, fixed gate charge: 7.2508
rate factor, simulated, fixed gate charge: 7.2505
bare trap frequency 1/(2 pi tau): 10.45 kHz
gate loss-peak frequency: 43.11 kHz
Chf: 34.51 nF/cm2
Clf: 60.68 nF/cm2
gate loss-peak height: 13.09 nF/cm2
bare trap loss-peak height Cit/2: 215.6 nF/cm2
largest simulated deviation from Debye / (Clf-Chf): 3e-06
rate factor with 10 nm oxide, same potential: 2.041
Two levels, Cit/2 each, bare rates 1 and 3 (units 1/tau):
  true rates 1.398, 8.849; single-level rule 2.562, 7.685
Loss peak: frequency kHz, height nF/cm2, full half-width decades
  single level: 43.2, 13.09, 1.15
  plus continuum 3e+11 /cm2/eV: 46.8, 12.98, 1.19
  with 40 mV rms potential spread: 43.2, 9.54, 1.40
loss change at 35 mV amplitude: -1.21 %
loss change from 2e-03 ohm cm2 in series: 0.0087 %
ionized bulk donors, depth 0.10 eV: 95.3 %
bulk degeneracy correction: 0.019 %
c-axis speed above mean-mass speed: 8.7 %
log10 of surface hole density in cm^-3, about: -29
log10 of tunnelling through oxide, about: -237
trap depth in oxide for tenfold slower capture: 0.21 nm
oxide field: -0.00681 MV/cm
semiconductor surface field: 0.0232 MV/cm
450 K, same gate voltage: surface potential: -0.105 V
450 K: rate factor: 1.93
450 K: gate loss-peak frequency: 3.07e+03 kHz
\end{verbatim}
